**Mean tunnel current through a gap with Gaussian thickness fluctuations**

For a wave amplitude decaying as $e^{-\kappa d}$, the current decays at the rate $b=2\kappa$. A Gaussian thickness with mean $d_0$ and standard deviation $\sigma$ then raises the mean current by $e^{b^2\sigma^2/2}$ and centres the current distribution at $d_0-b\sigma^2$. With $\kappa=10$ nm⁻¹ and $\sigma=0.1$ nm, the output shows an enhancement of 7.389 and a shift of −0.2 nm. The program asserts the decay rate against wave matching at a rectangular barrier, and the mean, centre, width and peak against quadrature for four decay rates. It also asserts the area and current shares, the scatter of finite junctions, the low-bias conductance, the image potential against a direct sum over image charges, and the approximate lateral beam radius. For a 1.5 nm vacuum gap, the prefactor, a bias of 0.1 V and a temperature of 300 K together change the enhancement to 8.57. The image force, treated separately, changes it to 5.64.

## Numerical check

```python
"""Mean tunnel current through a gap of Gaussian-distributed thickness.

Result under test: if the wave amplitude decays as exp(-kappa*d), the current
decays as exp(-b*d) with b = 2*kappa, and for thickness d of mean d0 and
standard deviation sigma
    <J>/J(d0) = exp(b^2 sigma^2 / 2),
while the current-weighted thickness is Gaussian, centre d0 - b*sigma^2,
width sigma. For kappa = 10 /nm, sigma = 0.1 nm: exp(2) and 0.2 nm.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.special import digamma, j0
from scipy.stats import norm

kappa = 10.0          # amplitude decay constant, 1/nm
sigma = 0.1           # thickness standard deviation, nm
d0 = 1.5              # mean gap, nm
bias = 0.1            # V
temperature = 300.0   # K
patch = 5.0           # lateral size of one independent patch, nm
side = 100.0          # junction side, nm
b = 2 * kappa

hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
phi = hbar2_2m * kappa**2                                     # barrier, eV
kT = const.k * temperature / const.e                          # eV


# Decay rate of the current from exact wave matching at a square barrier
def transmission(d, kinetic=5.0):
    k = np.sqrt(kinetic / hbar2_2m)
    q = np.sqrt(phi / hbar2_2m)
    f = np.exp(-q * d)
    # unknowns: reflected r, decaying A, growing B (scaled at far side), t
    matrix = np.array([[1, -1, -f, 0],
                       [-1j * k, q, -q * f, 0],
                       [0, f, 1, -1],
                       [0, -q * f, q, -1j * k]], dtype=complex)
    rhs = np.array([-1, -1j * k, 0, 0], dtype=complex)
    return abs(np.linalg.solve(matrix, rhs)[3])**2


rate_matching = np.log(transmission(1.4) / transmission(1.6)) / 0.2
assert abs(rate_matching / b - 1) < 1e-5

# Averages by quadrature over the thickness deviation
step = 0.0005
dev = np.arange(-3000, 3001) * step
density = np.exp(-dev**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def current_statistics(rate):
    weight = density * np.exp(-rate * dev)
    mean = weight.sum() * step
    centre = (weight * dev).sum() * step / mean
    width = np.sqrt((weight * (dev - centre)**2).sum() * step / mean)
    return mean, centre, width, dev[np.argmax(weight)]


for rate in (5.0, 10.0, 20.0, 30.0):
    mean, centre, width, peak = current_statistics(rate)
    assert abs(mean / np.exp(rate**2 * sigma**2 / 2) - 1) < 1e-8
    assert abs(centre + rate * sigma**2) < 1e-8
    assert abs(width - sigma) < 1e-8
    assert abs(peak + rate * sigma**2) <= step
gain, centre, width, peak = current_statistics(b)
gain_alt, centre_alt, _, _ = current_statistics(kappa)
assert abs(gain / np.exp(2) - 1) < 1e-8 and abs(centre + 0.2) < 1e-8
d_dom = d0 + centre
d_equiv = d0 - np.log(gain) / b
assert abs(d_equiv - (d0 - b * sigma**2 / 2)) < 1e-8


# Shares of area and current: sums over the grid against normal integrals
def shares(low, high):
    inside = np.where((dev > low) & (dev < high), 1.0, 0.0)
    inside[np.isclose(dev, low) | np.isclose(dev, high)] = 0.5
    area = (density * inside).sum() * step
    current = (density * np.exp(-b * dev) * inside).sum() * step / gain
    expect_area = norm.cdf(high / sigma) - norm.cdf(low / sigma)
    shift = b * sigma
    expect_current = (norm.cdf(high / sigma + shift)
                      - norm.cdf(low / sigma + shift))
    assert abs(area - expect_area) < 1e-5
    assert abs(current - expect_current) < 1e-5
    return area, current


area_thin, current_thin = shares(-1.5, -2 * sigma)
area_band, current_band = shares(-3 * sigma, -sigma)
area_cut, current_cut = shares(-3 * sigma, 3 * sigma)
gain_cut = gain * current_cut / area_cut
negative_share = norm.cdf(-d_dom / sigma)
assert negative_share < 1e-20

# Finite junctions made of independent patches
patches = int(round((side / patch)**2))
second_moment = (density * np.exp(-2 * b * dev)).sum() * step
scatter = np.sqrt((second_moment / gain**2 - 1) / patches)
assert abs(scatter / np.sqrt((np.exp(b**2 * sigma**2) - 1) / patches) - 1) < 1e-6
rng = np.random.default_rng(7)
junctions = np.concatenate([
    np.exp(-b * sigma * rng.standard_normal((2000, patches))).mean(axis=1)
    for _ in range(10)])
# standard error of the sampled mean is about 0.3 percent
assert abs(junctions.mean() / gain - 1) < 0.02
median_gain = np.median(junctions)
below = np.mean(junctions < gain)
assert median_gain < gain and below > 0.5

# Current density from the energy integral, trapezoidal barrier in WKB form
energy_step = 0.0002
energy = np.arange(-3.5, 1.0, energy_step)       # from the Fermi level
supply_unit = (const.e**3 * const.m_e / (2 * np.pi**2 * const.hbar**3)
               * 1e-4)                           # A/cm^2 per eV^2


def current_density(d, volts, thermal):
    high = phi - energy
    low = high - volts
    action = 4 * d / (3 * volts * np.sqrt(hbar2_2m)) * (high**1.5 - low**1.5)
    supply = thermal * (np.logaddexp(0, -energy / thermal)
                        - np.logaddexp(0, -(energy + volts) / thermal))
    return supply_unit * (np.exp(-action) * supply).sum() * energy_step


def conductance_formula(d):                      # S/cm^2
    quantum = const.e**2 / const.h
    return (quantum * kappa / (2 * np.pi * d) * (1 + 1 / (2 * kappa * d))
            * np.exp(-2 * kappa * d) * 1e14)


for d in (1.2, 1.5):
    numeric = current_density(d, 1e-3, 1e-3) / 1e-3
    assert abs(numeric / conductance_formula(d) - 1) < 3e-3

coarse = 0.01
dev_c = np.arange(-90, 91) * coarse
gap = d0 + dev_c
prob = np.exp(-dev_c**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi)) * coarse


def average(values):
    flat = values[len(values) // 2]
    total = (prob * values).sum()
    return total / flat, (prob * values * gap).sum() / total


j_gap = np.array([current_density(d, bias, kT) for d in gap])
j_flat = j_gap[len(gap) // 2]
gain_full, d_full = average(j_gap)
j_mean = gain_full * j_flat
gain_prefactor, _ = average(np.exp(-b * dev_c) / gap)
assert abs(gain_full / gain_prefactor - 1) < 0.03
ohmic_ratio = j_flat / (conductance_formula(d0) * bias)

# Image-force lowering between two metal planes
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm


def image_energy(u, d):
    return coulomb / (2 * d) * (0.5 * (digamma(u) + digamma(1 - u))
                                + np.euler_gamma)


def image_energy_sum(x, d, terms=100000):
    n = np.arange(1, terms + 1)
    opposite = (1 / (2 * x) + (1 / (2 * n * d - 2 * x)).sum()
                + (1 / (2 * n * d + 2 * x)).sum())
    same = 2 * (1 / (2 * n * d)).sum()
    return 0.5 * coulomb * (same - opposite)


for u in (0.1, 0.3, 0.5):
    assert abs(image_energy(u, d0) - image_energy_sum(u * d0, d0)) < 1e-6

angle = (np.arange(8000) + 0.5) * np.pi / 8000
u_grid = np.sin(angle / 2)**2
u_weight = 0.5 * np.sin(angle) * np.pi / 8000


def wkb_action(d, image):
    barrier = phi + image * image_energy(u_grid, d)
    root = np.sqrt(np.maximum(barrier, 0) / hbar2_2m)
    return 2 * d * (root * u_weight).sum()


plain = np.array([wkb_action(d, 0.0) for d in gap])
imaged = np.array([wkb_action(d, 1.0) for d in gap])
gain_plain, d_plain = average(np.exp(-plain))
assert abs(gain_plain / np.exp(2) - 1) < 1e-5 and abs(d_plain - d_dom) < 1e-5
gain_image, d_image = average(np.exp(-imaged))
middle = len(gap) // 2
rate_image = (imaged[middle + 1] - imaged[middle - 1]) / (2 * coarse)
top_lowering = -image_energy(0.5, d0)
flat_factor_image = np.exp(plain[middle] - imaged[middle])

# Lateral radius of the tunnelling beam: intensity falls to about 1/e
radius = np.sqrt(d_dom / kappa)
k_step = 0.002
k_side = (np.arange(30000) + 0.5) * k_step
spectrum = k_side * np.exp(-d_dom * (np.sqrt(kappa**2 + k_side**2) - kappa))
beam_ratio = ((spectrum * j0(k_side * radius)).sum() / spectrum.sum())**2
# the parabolic estimate has corrections of order 1/(kappa*d)
assert abs(beam_ratio * np.e - 1) < 0.25
field = bias / d_dom * 10                        # V/nm to MV/cm

print(f"amplitude decay constant kappa = {kappa:.1f} /nm")
print(f"current decay rate b = {b:.1f} /nm")
print(f"rate from wave matching = {rate_matching:.4f} /nm")
print(f"thickness std sigma = {sigma:.2f} nm")
print(f"mean gap d0 = {d0:.2f} nm")
print(f"barrier height phi = {phi:.3f} eV")
print(f"bias = {bias:.2f} V")
print(f"temperature = {temperature:.0f} K")
print(f"b*sigma = {b * sigma:.2f} (no unit)")
print(f"mean/flat current, quadrature = {gain:.4f}")
print(f"exp(2) = {np.exp(2):.4f}")
print(f"centre of current, shift = {centre:.4f} nm")
print(f"width of current distribution = {width:.4f} nm")
print(f"peak of current distribution, shift = {peak:.4f} nm")
print(f"dominant thickness = {d_dom:.3f} nm")
print(f"equivalent uniform gap = {d_equiv:.3f} nm")
print(f"if current rate is 10 /nm: gain = {gain_alt:.4f}")
print(f"if current rate is 10 /nm: shift = {centre_alt:.4f} nm")
print(f"area thinner than d0-0.2 nm = {100 * area_thin:.2f} %")
print(f"current through that area = {100 * current_thin:.2f} %")
print(f"area from d0-0.3 to d0-0.1 nm = {100 * area_band:.2f} %")
print(f"current through that band = {100 * current_band:.2f} %")
print(f"gain if cut at 3 sigma = {gain_cut:.3f}")
print(f"current share at d < 0 = {negative_share:.1e}")
print(f"junction side = {side:.0f} nm")
print(f"patch side = {patch:.0f} nm")
print(f"number of patches = {patches}")
print(f"relative scatter of junctions = {100 * scatter:.1f} %")
print(f"median junction gain (sampled) = {median_gain:.2f}")
print(f"junctions below ensemble mean = {100 * below:.0f} %")
print(f"flat-gap current density = {j_flat:.3e} A/cm2")
print(f"mean current density, full = {j_mean:.3e} A/cm2")
print(f"flat current / ohmic cold formula = {ohmic_ratio:.4f}")
print(f"gain with 1/d prefactor only = {gain_prefactor:.3f}")
print(f"gain with prefactor, bias, 300 K = {gain_full:.3f}")
print(f"current-weighted gap, same case = {d_full:.3f} nm")
print(f"image lowering at mid-gap = {top_lowering:.3f} eV")
print(f"flat-gap WKB exponential, factor from image = {flat_factor_image:.1f}")
print(f"current decay rate with image = {rate_image:.2f} /nm")
print(f"gain with image force = {gain_image:.3f}")
print(f"current-weighted gap with image = {d_image:.3f} nm")
print(f"lateral beam radius = {radius:.3f} nm")
print(f"beam intensity at that radius = {beam_ratio:.3f} of centre")
print(f"field at dominant thickness = {field:.3f} MV/cm")
print("checks complete")
```

It prints:

```
amplitude decay constant kappa = 10.0 /nm
current decay rate b = 20.0 /nm
rate from wave matching = 20.0000 /nm
thickness std sigma = 0.10 nm
mean gap d0 = 1.50 nm
barrier height phi = 3.810 eV
bias = 0.10 V
temperature = 300 K
b*sigma = 2.00 (no unit)
mean/flat current, quadrature = 7.3891
exp(2) = 7.3891
centre of current, shift = -0.2000 nm
width of current distribution = 0.1000 nm
peak of current distribution, shift = -0.2000 nm
dominant thickness = 1.300 nm
equivalent uniform gap = 1.400 nm
if current rate is 10 /nm: gain = 1.6487
if current rate is 10 /nm: shift = -0.1000 nm
area thinner than d0-0.2 nm = 2.28 %
current through that area = 50.00 %
area from d0-0.3 to d0-0.1 nm = 15.73 %
current through that band = 68.27 %
gain if cut at 3 sigma = 6.234
current share at d < 0 = 6.1e-39
junction side = 100 nm
patch side = 5 nm
number of patches = 400
relative scatter of junctions = 36.6 %
median junction gain (sampled) = 6.88
junctions below ensemble mean = 62 %
flat-gap current density = 4.067e-05 A/cm2
mean current density, full = 3.486e-04 A/cm2
flat current / ohmic cold formula = 1.0233
gain with 1/d prefactor only = 8.577
gain with prefactor, bias, 300 K = 8.572
current-weighted gap, same case = 1.292 nm
image lowering at mid-gap = 0.665 eV
flat-gap WKB exponential, factor from image = 5478.0
current decay rate with image = 18.72 /nm
gain with image force = 5.641
current-weighted gap with image = 1.315 nm
lateral beam radius = 0.361 nm
beam intensity at that radius = 0.321 of centre
field at dominant thickness = 0.769 MV/cm
checks complete
```
